\section*{Frensley's Wigner Scheme for a Resonant Diode and Its Negative Densities}

\section{Result and model}

Frensley's discrete Wigner equation, with inflow boundaries and upwind differences, has a unique steady solution and conserves current from cell to cell. It does not reproduce the scattering-state problem with the same carrier supply. For the double barrier treated below, on a 0.5 nm mesh with a coherence length of 60 nm, its peak current is 32\% below the scattering value and its valley current is 2.1 times too large. On the same mesh, injection into a single momentum bin can give a negative density: $-1.26$ times that of the incoming beam with 17.5 nm contacts, and $-0.21$ times with contacts of 30 nm or more. These numbers are not converged in the drift step. Moreover, if the potential is even and the momentum mesh is held fixed, refining the drift step makes any barrier transparent.

The model has one parabolic band of mass $m$, no scattering by phonons or impurities, and a prescribed potential energy $v(x)$ that is constant in the leads. The transverse motion is separable and has been integrated out. With energy $E$ measured from the band edge of a lead, the supply is
\begin{align}
s(E)&=2\int\!\frac{d^2k_\perp}{(2\pi)^2}
\frac{1}{1+e^{(E+\hbar^2k_\perp^2/2m-\mu)/k_BT}}\nonumber\\
&=\frac{m k_BT}{\pi\hbar^2}\ln\!\left[1+e^{(\mu-E)/k_BT}\right].
\end{align}
The factor 2 counts spin. The second line uses $d^2k_\perp=(2\pi m/\hbar^2)\,d\varepsilon$, where $\varepsilon$ is the transverse energy. In a uniform lead $n=\int dk\,s/2\pi$.

\section{From density matrix to Wigner equation}

Let $x=(x_1+x_2)/2$ and $y=x_1-x_2$, and define
\begin{equation}
f(x,k)=\int dy\,e^{-iky}\rho(x+\tfrac y2,x-\tfrac y2),\qquad
n(x)=\int\frac{dk}{2\pi}f(x,k).
\end{equation}
The steady von Neumann equation $[H,\rho]=0$ reads
\begin{equation}
-\frac{\hbar^2}{2m}(\partial_1^2-\partial_2^2)\rho+[v(x_1)-v(x_2)]\rho=0.
\end{equation}
Since $\partial_1+\partial_2=\partial_x$ and $\partial_1-\partial_2=2\partial_y$, the difference of second derivatives is $2\partial_x\partial_y$. Write $\Delta v=v(x+y/2)-v(x-y/2)$, transform over $y$, and integrate by parts, which replaces $\partial_y$ by $ik$ if $\rho$ vanishes at large $|y|$. Multiplying by $i$ gives
\begin{equation}
\hbar v_k\,\partial_xf+Kf=0,\quad v_k=\frac{\hbar k}{m},\quad
Kf=i\!\int\! dy\,e^{-iky}\Delta v\,\rho. \label{wte}
\end{equation}
Now insert $\rho=\int dk'\,e^{ik'y}f(x,k')/2\pi$. Because $\Delta v$ is odd in $y$, only the sine part survives:
\begin{equation}
Kf=\int\frac{dk'}{2\pi}\left[2\int_0^\infty\!dy\,
\sin((k-k')y)\,\Delta v(x,y)\right]f(x,k').
\end{equation}

A linear potential $v=gx$ fixes the sign. Then $\Delta v=gy$, and $y e^{-iky}=i\partial_ke^{-iky}$ gives $Kf=-g\,\partial_kf$. Equation (\ref{wte}) becomes the classical steady Boltzmann equation with force $-g$.

\section{The discrete equations}

Take sites $x_j=j\Delta x$, $j=1,\ldots,N_x$, and an even number $N_k$ of momenta
\begin{equation}
k_p=\Delta k\left(p-\frac{N_k-1}{2}\right),\quad
\Delta k=\frac{\pi}{N_k\Delta x},\quad p=0,\ldots,N_k-1.
\end{equation}
The mesh avoids $k=0$. The relative coordinate is $y=2j'\Delta x$, since $x\pm y/2$ must fall on sites, and it is cut off at $N_k\Delta x$, called the coherence length here. The prefactor of the double sum is $(\Delta k/2\pi)\cdot2\cdot2\Delta x=2/N_k$, so
\begin{equation}
K_j(k,k')=\frac2{N_k}\sum_{j'=1}^{N_k/2-1}
\sin[2(k-k')j'\Delta x]\,(v_{j+j'}-v_{j-j'}).
\end{equation}
The term $j'=N_k/2$ would vanish, because its sine argument is a multiple of $\pi$. Sites beyond the domain take the constant lead potential.

Let $a_k=\hbar|v_k|/\Delta x$. Differences are taken from the side on which the carrier arrives:
\begin{align}
a_k(f_{j,k}-f_{j-1,k})+(K_jf_j)_k&=0,&k&>0,\label{up1}\\
a_k(f_{j,k}-f_{j+1,k})+(K_jf_j)_k&=0,&k&<0.\label{up2}
\end{align}
The inflow data are $f_{0,k}=s_L(k)$ for $k>0$ and $f_{N_x+1,k}=s_R(k)$ for $k<0$. Outgoing values are left free.

\textit{Current.} For integer $0<j'<N_k$, the sum of $\sin[2(k-k')j'\Delta x]$ over all $k$ is the imaginary part of a complete sum of roots of unity, which is zero. Summing (\ref{up1}) and (\ref{up2}) over $k$ therefore removes $K$. With $a_k=\pm\hbar v_k/\Delta x$ for the two signs of $k$, what remains is $J_{j+1/2}=J_{j-1/2}$, where
\begin{equation}
J_{j+1/2}=\frac{\Delta k}{2\pi}\left[
\sum_{k>0}v_kf_{j,k}+\sum_{k<0}v_kf_{j+1,k}\right].
\end{equation}
The electrical current density is $eJ$, counted positive for electron flow to the right.

\textit{Solvability.} Let $M$ be the complete matrix. The sine is odd, so $K_j^T=-K_j$ and $K$ drops out of a real quadratic form:
\begin{equation}
u^TMu=\frac12\sum_k a_k\Big[u_{1,k}^2+u_{N_x,k}^2+
\sum_{j=2}^{N_x}(u_{j,k}-u_{j-1,k})^2\Big].
\end{equation}
This is positive unless $u=0$. Hence $M$ is invertible, and the time-dependent equation $\hbar\dot u=-Mu$ for a deviation $u$ from the steady state has a decaying norm. Neither property implies that $f$ or $n$ is positive.

\section{Block elimination}

Let $P_+$ and $P_-$ project on $k>0$ and $k<0$, and let $a$ be the diagonal matrix of the $a_k$. Substituting $f_{j-1}=X_{j-1}f_j+y_{j-1}$ into the equations at site $j$ gives
\begin{equation}
(a+K_j-aP_+X_{j-1})f_j=aP_-f_{j+1}+aP_+y_{j-1}.
\end{equation}
This is the recursion:
\begin{verbatim}
X[0] = 0;  y[0] = P_plus * supply_left
for j = 1 ... Nx:
    B    = a + K[j] - a*P_plus*X[j-1]
    X[j] = solve(B, a*P_minus)
    y[j] = solve(B, a*P_plus*y[j-1])
f[Nx+1] = P_minus * supply_right
for j = Nx ... 1:
    f[j] = X[j]*f[j+1] + y[j]
\end{verbatim}
Each $B$ is a Schur complement of a leading part of $M$. Its inverse is a diagonal block of the inverse of that part, and so has a positive definite symmetric part. No block is singular. The work scales as $N_xN_k^3$ and the storage as $N_xN_k^2$. Replacing the vector $y$ by a matrix with one column per incoming momentum yields the response to every bin.

\section{The scattering reference}

For each incoming wave, the Schr\"odinger equation is solved by matching analytic solutions across cells of constant potential. With unit incident amplitude and transmission probability $T$,
\begin{align}
n(x)&=\sum_{\alpha=L,R}\int_0^\infty\frac{dk}{2\pi}\,s_\alpha(k)
|\psi_{\alpha k}(x)|^2,\\
J_e&=\frac{e}{2\pi\hbar}\int dE\,T(E)[s_L(E)-s_R(E)].
\end{align}
In the second line $E$ is the total energy on a scale common to both leads. With the left band edge as zero and the right lead lowered by a bias energy $eV$, $s_L(E)=s(E)$ and $s_R(E)=s(E+eV)$. The line follows from $v_kdk=dE/\hbar$ and from the equality of the transmission probabilities in the two directions at the same total energy. In Green's-function language the same transmission is $T=\Gamma_L\Gamma_R|G_{N1}|^2$, where $G=(E-H-\Sigma_L-\Sigma_R)^{-1}$ on a chain of $N$ closely spaced sites, $\Sigma_\alpha$ are the lead self-energies and $\Gamma_\alpha=-2\,\mathrm{Im}\,\Sigma_\alpha$. This density cannot be negative, since every term is a positive weight times a squared modulus.

\section{Why refinement removes the barrier}

Let $v(-x)=v(x)$ on a domain centred at zero. Then $\Delta v(-x,y)=-\Delta v(x,y)$ and $K(-x)=-K(x)$. Keep the momentum mesh fixed and let $x$ be continuous. If $f(x,k)$ solves (\ref{wte}), so does $g(x,k)=f(-x,k)$, because the derivative and $K$ both change sign. The two agree at $x=0$. No $v_k$ vanishes, so (\ref{wte}) is an ordinary first-order linear system with a unique solution from given values at $x=0$. Therefore $f(-x,k)=f(x,k)$. At the two ends this equates outflow with inflow for each momentum: transmission is one, whatever the barrier.

The upwind solution approaches this limit. Let the drift step be $h$, with the potential operator unchanged, and collect the values that enter the flux,
\begin{equation}
g_{j+1/2}=(f_{j,k>0},\,f_{j+1,k<0}).
\end{equation}
Equations (\ref{up1}) and (\ref{up2}) both give
\begin{equation}
g_{j+1/2}=g_{j-1/2}-h(\hbar v)^{-1}K_jf_j,\qquad f_j=g_{j-1/2}+O(h).
\end{equation}
This is a first-order integration of (\ref{wte}), whose transfer matrix across the domain is the identity. The outflow error is thus $O(h)$. At finite $h$, Taylor expansion of the upwind difference adds $-\hbar|v_k|(h/2)\partial_x^2f$ to the drift term. Under $x\to-x$ this term keeps its sign while the other two change theirs. It is what permits reflection from an even potential.

A 5 nm barrier of 0.05 eV, centred in a 15 nm domain with $N_k=16$ and $m=0.067$ free-electron masses, shows the limit. With potential cells fixed at 0.5 nm and drift steps of 0.5, 0.125, 0.031 and 0.0078 nm, the largest element of (outflow matrix minus identity) is 0.046, 0.012, 0.0029 and 0.0007. The scattering transmission in the lowest bin, at 0.022 eV, is 0.35.

The proof does not extend to a continuum containing $k=0$, where the coefficient of $\partial_xf$ vanishes. Physical information sits there. For a left-incident wave with $x_1$ to the right of the barrier and $x_2$ to its left,
\begin{equation}
\psi(x_1)\psi^*(x_2)=t e^{ik(x_1-x_2)}+t r^*e^{ik(x_1+x_2)}.
\end{equation}
The last phase is $e^{2ikx}$, independent of $y$. After integration over incident momentum this part of $\rho$ need not decay with $y$. It tends to a constant $c$ for large positive $y$ and, since $\rho$ is Hermitian, to $c^*$ for large negative $y$. The real part of $c$ transforms into a delta function at $k=0$, the imaginary part into a singularity $2\,\mathrm{Im}\,c/k$. At the centre of an even barrier $tr^*$ is imaginary, and only the second remains. The right-incident wave contributes $r't'^*e^{2ikx}$, and unitarity gives $tr^*+r't'^*=0$, so equal supplies cancel it. For the same weak barrier at 300 K, with the supply of the diode below, the coherence at $x=0.25$ nm and $y=58$ nm has a magnitude of 0.80 of the local density with one lead filled, and $1.2\times10^{-6}$ with both filled.

\section{A resonant diode}

The example has 3.0 nm barriers of 0.30 eV around a 5.0 nm well, $m=0.067$ free-electron masses and 300 K. These are rough values for GaAs between AlGaAs barriers. The contact density of $2\times10^{18}$ cm$^{-3}$ gives $\mu=0.079$ eV. The bias $V$ falls linearly over the 11 nm of barriers and well. The mesh has $\Delta x=0.5$ nm, $N_x=92$ and $N_k=120$, hence a coherence length of 60 nm. Each contact is then 17.5 nm long, while $K$ reaches almost 30 nm beyond the barriers, so the inflow boundaries lie where $K$ is still nonzero. Contacts of 30 nm or more change the Wigner current at 0.12 V from 1.81 to 1.84 in the units below and leave that at 0.20 V at 1.11. Unless stated otherwise, all values refer to the 17.5 nm contacts. Current densities are in units of $10^5$ A/cm$^2$:
\begin{center}
\begin{tabular}{ccc}
$V$ (V) & scattering & Wigner\\
0.04 & 1.24 & 0.94\\
0.12 & 2.66 & 1.81\\
0.20 & 0.52 & 1.11\\
0.28 & 0.82 & 1.66\\
0.40 & 2.62 & 3.27
\end{tabular}
\end{center}
On a bias grid of 0.02 V both curves peak at 0.12 V and have their valley at 0.20 V. The peak-to-valley ratio is $2.66/0.518=5.1$ for scattering and $1.81/1.11=1.6$ for Wigner. At the peak, the density near the well centre is $6.9\times10^{17}$ cm$^{-3}$ from scattering and $3.3\times10^{17}$ cm$^{-3}$ from Wigner.

\textit{Coherence length.} The resonance lies at $E_r=0.089$ eV with full width $\Gamma=4.7$ meV. The associated length $\hbar v/\Gamma$ is 95 nm, longer than the 60 nm retained. Yet at fixed $\Delta x$, coherence lengths of 30, 60 and 120 nm give 2.93, 1.81 and 1.67 at the peak bias, and 1.33, 1.11 and 1.09 at the valley bias, in the same units. Doubling the length from 60 to 120 nm changes these two currents by 8\% and 2\%. With contacts long enough to contain $K$ in both cases, the peak-bias current goes from 1.84 to 1.61 and the changes are 12\% and 2\%. Either way they are much less than the distance from the scattering results. The close peak value at 30 nm is accidental agreement, since a longer coherence length removes it.

\textit{Inflow values.} The Wigner transform of the scattering density matrix, cut at the same $y$, supplies incoming values for the actual diode. At the peak bias they differ from $s(k)$ by up to 15\% of its maximum. Inserting them changes the Wigner current from 1.81 to 1.59, further from 2.66. Correcting the inflow alone does not cure this discretization.

\textit{Drift step.} Now hold the coherence length at 30 nm and the potential cells at 0.5 nm. At zero bias, with the left lead alone filled, drift steps of 0.5, 0.125, 0.031 and 0.016 nm transmit 0.070, 0.098, 0.163 and 0.207 of the incident flux; scattering gives 0.023. The trend is towards transparency, though the limit is still distant. At $V=0.12$ V, where the potential is not even and the theorem does not apply, the current rises from 2.9 to 27.7 over the same steps. It levels off near 48, slightly above the whole incident current of the left lead (45.5), only for steps of order $10^{-5}$ nm and below; at $8\times10^{-6}$ nm the zero-bias transmission has reached 0.97. The plausible currents found with a 0.5 nm step are therefore not converged in the drift step. The same is true at the 60 nm coherence length of the table: a drift step of 0.125 nm raises the current at 0.12 V from 1.81 to 4.43, from below the scattering value to above it. Refining the whole mesh to $\Delta x=0.25$ nm and $N_k=240$, at the same coherence length, gives 2.83 at 0.12 V and 1.03 at 0.20 V.

\section{Negative density}

By linearity, the density is a sum over incoming bins,
\begin{equation}
n_j=\frac{\Delta k}{2\pi}\sum_{k'}R_{j,k'}s(k'),\qquad
R_{j,k'}=\sum_kF_{j,k;k'},
\end{equation}
where $F$ is the response to unit inflow in bin $k'$. The beam without a barrier has $R=1$. One negative $R_{j,k'}$ suffices for failure: a positive supply concentrated in that bin gives negative density at site $j$. A negative $f$ is allowed, because $f$ is not a probability; a negative $n$ is a negative diagonal element of $\rho$ and is not allowed.

Among bins below 0.30 eV at zero bias, the lowest value is $R=-1.26$, for $k'=0.288$ nm$^{-1}$ (0.047 eV), at 0.25 nm from the well centre. The scattering density there, averaged over the bin, is $+0.057$. At $V=0.12$ V the lowest value is $-1.17$, for $k'=-0.393$ nm$^{-1}$ at the same site, against $+0.070$. The size of these values depends on where the inflow boundaries are placed. At zero bias the lowest $R$ is $-1.58$ with 10 nm contacts and $-0.21$ with contacts of 30 or 45 nm, which contain the whole range of $K$. The sign persists.

The net transmitted flux can also have the wrong sign. For the same 0.047 eV bin at zero bias it is $-0.026$ of the incident flux, where scattering gives 0.0008. Over all left-incident bins below the barrier top, the Wigner ratio runs from $-0.15$ to 0.39.

On this mesh thermal supplies conceal the failure. In the sweep from 0 to 0.40 V the smallest total density is $4.8\times10^{16}$ cm$^{-3}$ at 300 K and $2.9\times10^{16}$ cm$^{-3}$ at 77 K. The separate contribution of each lead also stays positive. A finer drift step can end this: with 0.125 nm, at 77 K and 0.22 V, the smallest total density is $-7.5\times10^{15}$ cm$^{-3}$. A positive thermal profile thus does not establish that the solver preserves positivity. The matrix $R$ should be inspected, and drift step and coherence length varied separately.

\section{Distance from a real diode}

The scattering curve is a reference for this fixed potential, not a predicted measurement. In a real GaAs diode the potential is not prescribed but depends on the charge. At 0.12 V the field is 0.11 MV/cm. A fully depleted collector layer would terminate it in 3.9 nm with an extra 0.02 V, but a band bending so far below $\mu$ cannot empty the contact. If the Fermi-gas density follows the local band edge, Poisson's equation gives an extra drop of about 0.06 V in the collector and 0.05 V in the emitter, where electrons accumulate. Together these are comparable with the bias across the barriers and well. The scattering charge in the well, $2.5\times10^{11}$ cm$^{-2}$, treated as a sheet midway between grounded planes 11 nm apart with relative permittivity 12.9, raises the well centre by about 10 meV. Adding the corresponding triangular potential to $v$ moves the scattering peak up by about 0.01 V. Undoped spacer layers, absent here, would take up further voltage.

A barrier mass of 0.092 lowers the resonance by 7 meV. Nonparabolicity raises the well mass at $E_r$ by a fraction of about $(1-m/m_e)^2E_r/E_g=0.05$, with a gap $E_g=1.42$ eV. Between hard walls this would lower the level by 5 meV. In the finite well, with the barrier mass held fixed, the lowering is only about 1.5 meV, because the heavier well mass also changes the matching of slopes at the walls. A rough phonon scattering time of 0.15 ps gives a width of 4.4 meV, comparable with $\Gamma$, so the coherent valley is not a reliable device estimate. The bias energy is 0.085 of the gap, too small for impact ionization by an electron that gains only this energy. For a contact of 1 $\mu$m radius on a thick substrate of conductivity 0.45 W/(cm K), the power dissipated at the peak by 0.12 V gives a heating of about 6 K. With the extra contact drops estimated above, it would be about 11 K at the same current.

Numerical values quoted here were computed with a short program.
